# Tunnelling Splittings of CH3 and CD3 Rotors on a Threefold Barrier: a numerical check

```python
"""Ground torsional tunnelling splitting of CH3 and CD3 on a threefold barrier.

Result under test: for H = -F d^2/dphi^2 + (V/2)(1 - cos 3 phi) on a ring,
the lowest level is a singlet A below a doublet E, with splitting
    Delta = E_E - E_A ~ 12 F g sqrt(3 g / (2 pi)) exp(-4 g / 3),
    g = sqrt(V / F),
and at V = 400 cm^-1 deuteration reduces Delta more than tenfold.

Symbols: F = hbar^2/(2 I) rotational constant of the top (cm^-1), I moment of
inertia about the bond axis, V barrier height (cm^-1), phi torsion angle,
sigma = 0 for A and 1 for E (angular momentum modulo 3).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

WAVENUMBER = const.h * const.c * 100.0          # joule per cm^-1
MHZ = const.c * 100.0 / 1e6                     # MHz per cm^-1
MICRO_EV = WAVENUMBER / const.e * 1e6           # micro-eV per cm^-1
KELVIN = const.k / WAVENUMBER                   # cm^-1 per kelvin
MASS_H = const.m_p + const.m_e
MASS_D = const.physical_constants["deuteron mass"][0] + const.m_e
SIN_TETRA = np.sqrt(8.0) / 3.0                  # sine of tetrahedral angle
BARRIER = 400.0
BOND = 1.09                                     # angstrom


def inertia(mass, bond):
    return 3.0 * mass * (bond * const.angstrom * SIN_TETRA) ** 2


def rot_constant(moment):
    return const.hbar ** 2 / (2.0 * moment) / WAVENUMBER


def block(F, V, sigma, V6=0.0, kmax=12):
    """Hamiltonian in plane waves with angular momentum 3k + sigma."""
    m = 3 * np.arange(-kmax, kmax + 1) + sigma
    H = np.diag(F * m ** 2 + 0.5 * (V + V6))
    n = len(m)
    H += -0.25 * V * (np.eye(n, k=1) + np.eye(n, k=-1))
    H += -0.25 * V6 * (np.eye(n, k=2) + np.eye(n, k=-2))
    return H


def levels(F, V, sigma, V6=0.0):
    return np.linalg.eigvalsh(block(F, V, sigma, V6))


def splitting(F, V, V6=0.0):
    return levels(F, V, 1, V6)[0] - levels(F, V, 0, V6)[0]


def asymptotic(F, V):
    g = np.sqrt(V / F)
    return 12 * F * g * np.sqrt(3 * g / (2 * np.pi)) * np.exp(-4 * g / 3)


def ring_levels(F, V, n=75):
    """Whole ring on a position grid, no symmetry imposed."""
    j = np.arange(n)
    d = j[:, None] - j[None, :]
    x = np.pi * d / n
    safe = np.where(d == 0, 1.0, np.sin(x))
    T = F * (-1.0) ** np.abs(d) * np.cos(x) / (2 * safe ** 2)
    np.fill_diagonal(T, F * (n ** 2 - 1) / 12.0)
    phi = 2 * np.pi * j / n
    return np.linalg.eigvalsh(T + np.diag(0.5 * V * (1 - np.cos(3 * phi))))


def shooting_splitting(F, V):
    """Energies at which the solution over one period has the Bloch phase."""
    def half_trace(E):
        def rhs(phi, y):
            return [y[1], (0.5 * V * (1 - np.cos(3 * phi)) - E) / F * y[0]]
        sol = solve_ivp(rhs, (0, 2 * np.pi / 3), [1.0, 0.0],
                        method="DOP853", rtol=1e-13, atol=1e-17)
        return sol.y[0, -1]
    guess = 1.5 * np.sqrt(F * V)
    roots = [brentq(lambda E: half_trace(E) - np.cos(theta),
                    0.5 * guess, 1.5 * guess, xtol=1e-12, rtol=1e-14)
             for theta in (0.0, 2 * np.pi / 3)]
    return roots[1] - roots[0]


I_H, I_D = inertia(MASS_H, BOND), inertia(MASS_D, BOND)
F_H, F_D = rot_constant(I_H), rot_constant(I_D)
tops = {"CH3": (F_H, I_H), "CD3": (F_D, I_D)}
amu_A2 = const.atomic_mass * const.angstrom ** 2

print(f"barrier V = {BARRIER:.0f} cm^-1, bond = {BOND:.2f} angstrom")
print(f"1 cm^-1 = {MHZ:.2f} MHz")
delta = {}
for name, (F, moment) in tops.items():
    g = np.sqrt(BARRIER / F)
    A, E = levels(F, BARRIER, 0), levels(F, BARRIER, 1)
    D = delta[name] = E[0] - A[0]

    # Singlet below a degenerate pair, and the same splitting on a grid.
    ring = ring_levels(F, BARRIER)
    assert ring[1] - ring[0] > 0
    assert abs(ring[2] - ring[1]) < 1e-4 * (ring[1] - ring[0])
    assert abs((ring[1] - ring[0]) / D - 1) < 1e-4

    # Direct integration of the differential equation.
    shot = shooting_splitting(F, BARRIER)
    assert abs(shot / D - 1) < 1e-3

    # Cosine band: A-E distance is three quarters of the full width.
    width = levels(F, BARRIER, 1.5)[0] - A[0]
    assert abs(D / width - 0.75) < 1e-3

    # Amplitude of the A state at the barrier top against the tail formula.
    c = np.linalg.eigh(block(F, BARRIER, 0))[1][:, 0]
    signs = (-1.0) ** np.abs(np.arange(-12, 13))
    top_numeric = abs(np.sum(c * signs)) / np.sqrt(2 * np.pi)
    top_formula = (2 / np.sqrt(3) * np.sqrt(2)
                   * (1.5 * g / np.pi) ** 0.25 * np.exp(-2 * g / 3))
    assert abs(top_numeric / top_formula - 1) < 0.05

    # Exponent as the action integral between neighbouring minima.
    action = quad(lambda p: np.sqrt(BARRIER / F * 0.5 * (1 - np.cos(3 * p))),
                  0, 2 * np.pi / 3)[0]
    assert abs(action - 4 * g / 3) < 1e-7

    # Leading formula: error of order 1/g is expected at these g.
    approx = asymptotic(F, BARRIER)
    assert abs(approx / D - 1) < 1.0 / g

    # Logarithmic sensitivities by central differences.
    h = 1e-3
    sF = np.log(splitting(F * (1 + h), BARRIER)
                / splitting(F * (1 - h), BARRIER)) / (2 * h)
    sV = np.log(splitting(F, BARRIER * (1 + h))
                / splitting(F, BARRIER * (1 - h))) / (2 * h)
    assert abs(sF / (0.25 + 2 * g / 3) - 1) < 0.05
    assert abs(sV / (0.75 - 2 * g / 3) - 1) < 0.05

    # The first excited level is split the other way and more widely.
    excited = E[1] - A[1]
    assert excited < 0 and abs(excited) > D

    print(f"{name}: I = {moment / amu_A2:.4f} u angstrom^2")
    print(f"{name}: F = {F:.4f} cm^-1, g = {g:.4f}, 4g/3 = {action:.4f}")
    print(f"{name}: harmonic E0 = {1.5 * np.sqrt(F * BARRIER):.2f} cm^-1")
    print(f"{name}: E_A = {A[0]:.6f} cm^-1, E_E = {E[0]:.6f} cm^-1")
    print(f"{name}: splitting = {D * MHZ:.4g} MHz = {D * MICRO_EV:.3g} ueV")
    print(f"{name}: splitting by shooting = {shot * MHZ:.4g} MHz")
    print(f"{name}: asymptotic splitting = {approx * MHZ:.4g} MHz")
    print(f"{name}: asymptotic/numerical = {approx / D:.4f}")
    print(f"{name}: barrier-top psi_A numeric/formula = "
          f"{top_numeric / top_formula:.4f}")
    print(f"{name}: dlnDelta/dlnF = {sF:.3f}, dlnDelta/dlnV = {sV:.3f}")
    print(f"{name}: first A-A excitation = {A[1] - A[0]:.2f} cm^-1")
    print(f"{name}: excited E-A splitting = {excited * MHZ:.4g} MHz")
    for T in (10.0, 300.0):
        weights = [np.exp(-(x - A[0]) / (KELVIN * T)) for x in (A, E, E)]
        hot = 1 - sum(w[0] for w in weights) / sum(w.sum() for w in weights)
        # Direct sum avoids cancellation when the hot fraction is tiny.
        hot_sum = (sum(w[1:].sum() for w in weights)
                   / sum(w.sum() for w in weights))
        assert abs(hot - hot_sum) < 1e-12
        print(f"{name}: excited fraction at {T:.0f} K = {hot_sum:.3g}")

# Large-g limit: extrapolate numerical/asymptotic to 1/g = 0.
g_values = np.array([10.0, 14.0, 18.0])
quotients = np.array([splitting(1.0, g * g) / asymptotic(1.0, g * g)
                      for g in g_values])
limit = np.polyfit(1 / g_values, quotients, 2)[-1]
assert np.all(np.diff(np.abs(1 - quotients)) < 0)
assert abs(limit - 1) < 0.005
print("numerical/asymptotic at g = 10, 14, 18: "
      + ", ".join(f"{q:.4f}" for q in quotients))
print(f"extrapolated to infinite g: {limit:.4f}")

# Isotope ratio and the range of barriers where it exceeds ten.
ratio = delta["CH3"] / delta["CD3"]
prefactor = (F_H / F_D) ** 0.25
exponential = np.exp(4 / 3 * (np.sqrt(BARRIER / F_D) - np.sqrt(BARRIER / F_H)))
assert ratio > 10
assert abs(prefactor * exponential / ratio - 1) < 0.1


def isotope_ratio(V):
    return splitting(F_H, V) / splitting(F_D, V)


scan = np.array([isotope_ratio(V) for V in np.linspace(0, 800, 33)])
assert np.all(np.diff(scan) > 0)
assert abs(scan[0] - I_D / I_H) < 1e-6
threshold = brentq(lambda V: isotope_ratio(V) - 10, 1, 400)
lowered = brentq(lambda V: delta["CH3"] / splitting(F_D, V) - 10, 50, 400)
assert threshold < BARRIER and lowered < BARRIER
print(f"ratio CH3/CD3 = {ratio:.2f}")
print(f"ratio formula = {prefactor:.4f} x {exponential:.2f} "
      f"= {prefactor * exponential:.2f}")
print(f"ratio at zero barrier = {scan[0]:.4f}")
print(f"common barrier where ratio is 10 = {threshold:.1f} cm^-1")
print(f"CD3-only barrier where ratio is 10 = {lowered:.1f} cm^-1")

# Neglected effects, for a methyl ligand of tetramethylgermanium.
# The recoil estimate holds only for zero total angular momentum about the
# axis; otherwise the E pair splits and the splittings can change strongly.
GE_C = 1.95                                     # angstrom, rough
methyl_mass = 12 * const.atomic_mass + 3 * MASS_H
I_frame = inertia(methyl_mass, GE_C)
print(f"frame: Ge-C = {GE_C:.2f} angstrom, "
      f"I = {I_frame / amu_A2:.1f} u angstrom^2")


def report(label, d_h, d_d):
    assert d_h / d_d > 10
    print(f"{label}: {d_h * MHZ:.4g}, {d_d * MHZ:.4g} MHz, "
          f"ratio {d_h / d_d:.1f}")


print("changed models: CH3, CD3 splittings and ratio")
recoil = [rot_constant(m * I_frame / (m + I_frame)) for m in (I_H, I_D)]
report("frame recoil at zero total angular momentum about the axis", *[splitting(F, BARRIER) for F in recoil])
for part in (0.02, -0.02):
    report(f"V6 = {part * BARRIER:+.0f} cm^-1",
           *[splitting(F, BARRIER, part * BARRIER) for F in (F_H, F_D)])
short = rot_constant(inertia(MASS_D, BOND - 0.005))
report("C-D shorter by 0.005 angstrom", delta["CH3"],
       splitting(short, BARRIER))
for V in (0.9 * BARRIER, 1.1 * BARRIER):
    report(f"V = {V:.0f} cm^-1", splitting(F_H, V), splitting(F_D, V))

print("all assertions hold")
```

It prints:

```
barrier V = 400 cm^-1, bond = 1.09 angstrom
1 cm^-1 = 29979.25 MHz
CH3: I = 3.1931 u angstrom^2
CH3: F = 5.2795 cm^-1, g = 8.7043, 4g/3 = 11.6058
CH3: harmonic E0 = 68.93 cm^-1
CH3: E_A = 65.806532 cm^-1, E_E = 65.815961 cm^-1
CH3: splitting = 282.7 MHz = 1.17 ueV
CH3: splitting by shooting = 282.7 MHz
CH3: asymptotic splitting = 307.1 MHz
CH3: asymptotic/numerical = 1.0865
CH3: barrier-top psi_A numeric/formula = 1.0092
CH3: dlnDelta/dlnF = 6.006, dlnDelta/dlnV = -5.006
CH3: first A-A excitation = 124.83 cm^-1
CH3: excited E-A splitting = -1.005e+04 MHz
CH3: excited fraction at 10 K = 1.64e-08
CH3: excited fraction at 300 K = 0.585
CD3: I = 6.3812 u angstrom^2
CD3: F = 2.6418 cm^-1, g = 12.3050, 4g/3 = 16.4067
CD3: harmonic E0 = 48.76 cm^-1
CD3: E_A = 47.224336 cm^-1, E_E = 47.224403 cm^-1
CD3: splitting = 2.007 MHz = 0.0083 ueV
CD3: splitting by shooting = 2.007 MHz
CD3: asymptotic splitting = 2.124 MHz
CD3: asymptotic/numerical = 1.0585
CD3: barrier-top psi_A numeric/formula = 1.0055
CD3: dlnDelta/dlnF = 8.423, dlnDelta/dlnV = -7.423
CD3: first A-A excitation = 91.14 cm^-1
CD3: excited E-A splitting = -110.4 MHz
CD3: excited fraction at 10 K = 2.02e-06
CD3: excited fraction at 300 K = 0.68
numerical/asymptotic at g = 10, 14, 18: 0.9313, 0.9516, 0.9627
extrapolated to infinite g: 0.9997
ratio CH3/CD3 = 140.88
ratio formula = 1.1890 x 121.63 = 144.61
ratio at zero barrier = 1.9985
common barrier where ratio is 10 = 86.1 cm^-1
CD3-only barrier where ratio is 10 = 268.8 cm^-1
frame: Ge-C = 1.95 angstrom, I = 152.3 u angstrom^2
changed models: CH3, CD3 splittings and ratio
frame recoil at zero total angular momentum about the axis: 320, 2.825 MHz, ratio 113.3
V6 = +8 cm^-1: 262.1, 1.756 MHz, ratio 149.3
V6 = -8 cm^-1: 304.8, 2.294 MHz, ratio 132.9
C-D shorter by 0.005 angstrom: 282.7, 2.168 MHz, ratio 130.4
V = 360 cm^-1: 471.4, 4.289 MHz, ratio 109.9
V = 440 cm^-1: 173.1, 0.9704 MHz, ratio 178.3
all assertions hold
```
